**Oxide removal across a wafer dipped vertically in HF**

For a wafer that enters bottom first and is rinsed promptly on leaving, the bottom edge loses \(RD(1/v_{\rm in}+1/v_{\rm out})\) more oxide than the top edge. Here \(R\) is the etch rate, \(D\) the wafer diameter, and \(v_{\rm in}\) and \(v_{\rm out}\) are the entry and exit speeds. The program follows points on the moving wafer in small time steps and asserts that their removal agrees with this formula, with a fixed spray line, and with its extension to an acid film that etches until a bottom-first rinse. By simulation on both sides of each boundary, it also tests the equal-speed limit, the exit limit for an entry at 200 mm/s and the slowest allowed rinse entry for a fully active film. It finds the smallest possible faster speed by a search over speed pairs. Separate numerical calculations test the formulas for speed ramps, film drainage, HF depletion and the temperature dependence of the rate. For a 300 mm wafer etched at 2.4 nm/min, the output gives an equal-speed limit of 240 mm/s for a difference of 0.1 nm. The limit rises to about 490 mm/s if the estimated temperature and depletion effects both add to the difference.

## Verification by program

```python
"""
Vertical dip of an oxidised wafer in dilute HF: bottom enters first, leaves last.
Result under test, if etching stops at the surface or at a fixed spray line:
    removal(bottom) - removal(top) = R * D * (1/v_in + 1/v_out)
R: etch rate (nm/s), D: wafer diameter (mm), v_in, v_out: speeds (mm/s).
If a carried film etches at film*R until a bottom-first rinse at v_rinse:
    difference = R*D*(1/v_in + (1-film)/v_out - film/v_rinse)
The program also sizes film supply, speed ramps, temperature and HF depletion.
Material and bath parameters are rough typical values.
"""
import numpy as np
from scipy import constants

# Inputs of the example
D = 300.0                 # wafer diameter, mm
rate_min = 2.4            # etch rate, nm/min
R = rate_min / 60.0       # etch rate, nm/s
hold = 120.0              # time the top edge is submerged, s
limit = 0.1               # allowed difference, nm
transfer = 10.0           # time between bath and rinse tank, s
clear = 20.0              # extra travel beyond each crossing, mm
gap = 10.0                # height of spray line above bath, mm


def simulated_removal(y, v_in, v_out, film=0.0, spray=False, v_rinse=240.0):
    """Follow one point at height y (mm) through the motion; return nm removed."""
    dt = 1e-3
    down = (D + clear) / v_in
    lift = down + hold - clear / v_in - clear / v_out
    out = lift + (D + 2 * clear) / v_out
    rinse = out + transfer
    end = rinse + (D + clear) / v_rinse
    t = np.arange(dt / 2, end, dt)
    depth = np.interp(t, [0, down, lift, out], [0, D + clear, D + clear, -clear])
    in_bath = depth > y
    wetted = np.maximum.accumulate(in_bath)
    rinsed = np.interp(t, [rinse, end], [0, D + clear]) > y
    if spray:
        rinsed |= np.maximum.accumulate(wetted & (y - depth > gap))
    in_film = wetted & ~in_bath & ~rinsed
    return R * dt * (in_bath.sum() + film * in_film.sum())


def simulated_difference(*args, **kwargs):
    return (simulated_removal(0.0, *args, **kwargs)
            - simulated_removal(D, *args, **kwargs))


def difference(v_in, v_out, film=0.0, v_rinse=240.0):
    return R * D * (1 / v_in + (1 - film) / v_out - film / v_rinse)


# Time-step resolution is R*dt = 4e-5 nm per switching event.
tol = 2e-4
for y in (0.0, 70.0, 150.0, 260.0, D):
    formula = R * (hold + (D - y) * (1 / 150 + 1 / 400))
    assert abs(simulated_removal(y, 150.0, 400.0) - formula) < tol
for speeds in ((150.0, 400.0, 90.0), (240.0, 240.0, 240.0)):
    for film in (0.0, 0.5, 1.0):
        found = simulated_difference(speeds[0], speeds[1], film=film,
                                     v_rinse=speeds[2])
        assert abs(found - difference(speeds[0], speeds[1], film,
                                      speeds[2])) < tol
# A spray line leaves the difference unchanged although the film etches fully.
found = simulated_difference(150.0, 400.0, film=1.0, spray=True)
assert abs(found - difference(150.0, 400.0)) < tol
found = simulated_removal(D, 150.0, 400.0, film=1.0, spray=True)
assert abs(found - R * (hold + gap / 400.0)) < tol

# Speed limits, tested by simulation on both sides of the boundary
v_floor = R * D / limit
v_equal = 2 * v_floor
v_in_chosen = 200.0
v_out_needed = 1 / (1 / v_floor - 1 / v_in_chosen)
for pair in ((v_equal, v_equal), (v_in_chosen, v_out_needed)):
    assert simulated_difference(1.02 * pair[0], 1.02 * pair[1]) < limit
    assert simulated_difference(0.98 * pair[0], 0.98 * pair[1]) > limit
# Brute-force search: smallest possible value of the faster speed
grid = np.arange(50.0, 800.0, 1.0)
vi, vo = np.meshgrid(grid, grid)
allowed = R * (D / vi + D / vo) <= limit * (1 + 1e-9)
assert abs(np.maximum(vi, vo)[allowed].min() - v_equal) <= 1.0

# Slowest rinse entry if the film etches at the full bath rate
v_rinse_min = 1 / (1 / v_equal + 1 / v_floor)
assert abs(simulated_difference(v_equal, v_equal, film=1.0,
                                v_rinse=1.02 * v_rinse_min)) < limit
assert abs(simulated_difference(v_equal, v_equal, film=1.0,
                                v_rinse=0.98 * v_rinse_min)) > limit

# Speed ramp: crossing time from rest, found by integrating the speed
accel = 2000.0            # mm/s^2
dt = 1e-5
t = np.arange(dt / 2, 3.0, dt)
travel = np.cumsum(np.minimum(accel * t, v_equal)) * dt
crossing = t[np.searchsorted(travel, D)]
ramp_delay = v_equal / (2 * accel)
assert abs(crossing - D / v_equal - ramp_delay) < 1e-4
ramp_distance = v_equal**2 / (2 * accel)
reached = travel[np.searchsorted(t, v_equal / accel)]
assert abs(reached - ramp_distance) < 0.02
ramp_difference = 2 * R * ramp_delay

# HF consumption, SI units
hf_conc = 280.0           # mol/m^3
molar_volume = 60.08e-3 / 2200.0   # SiO2, m^3/mol
hf_flux = 6 * R * 1e-9 / molar_volume   # mol/(m^2 s)

# Draining film: numerical conservation law against the similarity formula
viscosity, density = 1e-3, 1000.0
mobility = density * constants.g / viscosity
film_age = (D + clear) / v_equal + transfer + D / v_equal


def film_thickness(z, age):
    return np.sqrt(z / (mobility * age))


dz = 5e-4
h = np.full(600, 1e-4)
steps = int(np.ceil(film_age / (0.5 * dz / (mobility * 1e-8))))
dt = film_age / steps
for _ in range(steps):
    flow = mobility * h**3 / 3
    h -= dt / dz * np.diff(flow, prepend=0.0)
z_mid = 299.5 * dz
# First-order grid error is about one percent here.
assert abs(h[299] / film_thickness(z_mid, film_age) - 1) < 0.02
film_mid = film_thickness(0.150, film_age)
film_top = film_thickness(0.001, film_age)
film_needed = hf_flux * film_age / hf_conc
assert film_needed < 0.2 * film_top

# HF depletion in still liquid: diffusion computed on a grid
diffusivity = 1.5e-9      # m^2/s
dx = 1e-5
steps = int(np.ceil(hold / (0.4 * dx**2 / diffusivity)))
dt = hold / steps
deficit = np.zeros(400)
integral = 0.0
for _ in range(steps):
    flux = np.empty(401)
    flux[0] = hf_flux
    flux[1:-1] = -diffusivity * np.diff(deficit) / dx
    flux[-1] = 0.0
    deficit -= dt / dx * np.diff(flux)
    surface = deficit[0] + hf_flux * dx / (2 * diffusivity)
    integral += surface * dt
final_deficit = 2 * hf_flux * np.sqrt(hold / (np.pi * diffusivity))
assert abs(surface / final_deficit - 1) < 0.01
assert abs(integral / (2 / 3 * final_deficit * hold) - 1) < 0.02
depletion_loss = R * hold * (2 / 3) * final_deficit / hf_conc

# Vertical temperature difference
T, dT, activation = 298.15, 0.1, 0.30   # K, K, eV
k_ev = constants.k / constants.e
fraction = activation * dT / (k_ev * T**2)
direct = np.exp(activation / k_ev * (1 / T - 1 / (T + dT))) - 1
assert abs(fraction / direct - 1) < 0.01
temperature_difference = R * hold * fraction

remaining = limit - depletion_loss - temperature_difference
assert remaining > 0
v_strict = 2 * R * D / remaining
assert abs(simulated_difference(v_strict, v_strict) + depletion_loss
           + temperature_difference - limit) < tol

print(f"Wafer diameter: {D:.0f} mm")
print(f"Etch rate (rough): {rate_min:.1f} nm/min = {R:.3f} nm/s")
print(f"Top-edge submerged time: {hold:.0f} s")
print(f"Allowed difference: {limit:.1f} nm")
print(f"Difference at 50 mm/s both ways: {difference(50, 50):.2f} nm")
print(f"Allowed sum of crossing times: {limit / R:.2f} s")
print(f"Floor for each speed, a: {v_floor:.0f} mm/s")
print(f"Equal-speed limit, 2a: {v_equal:.0f} mm/s = {v_equal/1000:.2f} m/s")
print(f"Chosen unequal entry speed: {v_in_chosen:.0f} mm/s")
print(f"Exit-speed limit for that entry: {v_out_needed:.0f} mm/s")
print("At the equal-speed limit:")
print(f"  one crossing time: {D / v_equal:.2f} s")
for name, y in (("top", D), ("centre", D / 2), ("bottom", 0.0)):
    print(f"  removal at {name}: {simulated_removal(y, v_equal, v_equal):.2f} nm")
print("Unrinsed film, entry and exit at the equal-speed limit:")
print(f"  transfer time: {transfer:.0f} s")
print(f"  top-edge film age at end of rinse entry: {film_age:.1f} s")
print(f"  extra removal at top at full rate: {R * film_age:.2f} nm")
print(f"  slowest allowed rinse entry: {v_rinse_min:.0f} mm/s")
print(f"  HF concentration (rough): {hf_conc / 1000:.2f} mol/L")
print(f"  film thickness supplying the HF used: {film_needed*1e6:.2f} um")
print(f"  drained film 1 mm below top: {film_top*1e6:.1f} um")
print(f"  drained film 150 mm below top: {film_mid*1e6:.0f} um")
print("Speed ramps at the equal-speed limit:")
print(f"  acceleration: {accel:.0f} mm/s^2")
print(f"  extra time per ramp: {ramp_delay:.3f} s")
print(f"  added difference, two ramps: {ramp_difference:.4f} nm")
print(f"  extra depth that avoids it: {ramp_distance:.1f} mm")
print("Temperature difference in bath:")
print(f"  bath temperature: {T:.2f} K; top-bottom: {dT:.1f} K")
print(f"  activation energy (rough): {activation:.2f} eV")
print(f"  rate change: {100 * fraction:.2f} %")
print(f"  added difference: {temperature_difference:.3f} nm")
print("HF depletion in still liquid:")
print(f"  HF diffusivity (rough): {diffusivity:.1e} m^2/s")
print(f"  final surface deficit: {100*final_deficit/hf_conc:.2f} %")
print(f"  largest added difference: {depletion_loss:.3f} nm")
print(f"Allowance left for motion: {remaining:.3f} nm")
print(f"Stricter equal-speed limit: {v_strict:.0f} mm/s")
print(f"Extra depth for its ramps: {v_strict**2 / (2 * accel):.0f} mm")
print("verified")
```

It prints:

```
Wafer diameter: 300 mm
Etch rate (rough): 2.4 nm/min = 0.040 nm/s
Top-edge submerged time: 120 s
Allowed difference: 0.1 nm
Difference at 50 mm/s both ways: 0.48 nm
Allowed sum of crossing times: 2.50 s
Floor for each speed, a: 120 mm/s
Equal-speed limit, 2a: 240 mm/s = 0.24 m/s
Chosen unequal entry speed: 200 mm/s
Exit-speed limit for that entry: 300 mm/s
At the equal-speed limit:
  one crossing time: 1.25 s
  removal at top: 4.80 nm
  removal at centre: 4.85 nm
  removal at bottom: 4.90 nm
Unrinsed film, entry and exit at the equal-speed limit:
  transfer time: 10 s
  top-edge film age at end of rinse entry: 12.6 s
  extra removal at top at full rate: 0.50 nm
  slowest allowed rinse entry: 80 mm/s
  HF concentration (rough): 0.28 mol/L
  film thickness supplying the HF used: 0.39 um
  drained film 1 mm below top: 2.8 um
  drained film 150 mm below top: 35 um
Speed ramps at the equal-speed limit:
  acceleration: 2000 mm/s^2
  extra time per ramp: 0.060 s
  added difference, two ramps: 0.0048 nm
  extra depth that avoids it: 14.4 mm
Temperature difference in bath:
  bath temperature: 298.15 K; top-bottom: 0.1 K
  activation energy (rough): 0.30 eV
  rate change: 0.39 %
  added difference: 0.019 nm
HF depletion in still liquid:
  HF diffusivity (rough): 1.5e-09 m^2/s
  final surface deficit: 1.00 %
  largest added difference: 0.032 nm
Allowance left for motion: 0.049 nm
Stricter equal-speed limit: 488 mm/s
Extra depth for its ramps: 60 mm
verified
```
